# Magnetic and kinetic balance in Dirac calculations of 1s magnetizability: test program

```python
"""Restricted magnetic balance (RMB) versus restricted kinetic balance (RKB).
Tests: operator identities (sympy); RMB matrices against closed forms; E2 formula
against finite-field diagonalization; c->infinity limits (<A^2>/2, projector, 2/3,
19/21, c^-4); diffuse-d power law; Dirac 1s E2 of Th89+ against a basis-free
reference (closed form for kappa=-1, radial boundary-value problem for kappa=+2)."""
import numpy as np, sympy as sp, mpmath as mp
from scipy.linalg import eigh, solve
from scipy.special import gamma
from scipy.integrate import solve_bvp
from scipy.constants import physical_constants as pc, alpha

# ---- symbolic identities
x, y, z, Bs, a_ = sp.symbols('x y z B a', real=True)
sig = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]]), sp.Matrix([[1, 0], [0, -1]])]
R, Av = [x, y, z], [-Bs*y/2, Bs*x/2, 0]
pi_ = lambda F, k: -sp.I*F.diff(R[k]) + Av[k]*F
spi = lambda F: sig[0]*pi_(F, 0) + sig[1]*pi_(F, 1) + sig[2]*pi_(F, 2)
F = sp.Matrix([sp.Function('u')(x, y, z), sp.Function('v')(x, y, z)])
rhs = pi_(pi_(F, 0), 0) + pi_(pi_(F, 1), 1) + pi_(pi_(F, 2), 2) + Bs*sig[2]*F
assert (spi(spi(F)) - rhs).expand() == sp.zeros(2, 1)
r2, sr = x*x + y*y + z*z, sig[0]*x + sig[1]*y + sig[2]*z
assert (r2*(x*sig[1] - y*sig[0]) - sp.I*sr*(r2*sig[2] - z*sr)).expand() == sp.zeros(2, 2)
d32 = sp.Matrix([2*z*z - x*x - y*y, 3*z*(x + sp.I*y)])*sp.exp(-a_*r2)
assert (r2*spi(d32).subs(Bs, 0) + sp.I*(5 - 2*a_*r2)*sr*d32).expand() == sp.zeros(2, 1)

# ---- angular matrices for m_j=1/2 (s1/2, d3/2, d5/2), azimuthal phase removed
ct, wt = np.polynomial.legendre.leggauss(12); st = np.sqrt(1 - ct**2)
Y20, Y21 = np.sqrt(5/(16*np.pi))*(3*ct**2 - 1), -np.sqrt(15/(8*np.pi))*st*ct
Om = np.array([[0*ct + (4*np.pi)**-.5, 0*ct], [-.4**.5*Y20, .6**.5*Y21], [.6**.5*Y20, .4**.5*Y21]])
ang = lambda op: 2*np.pi*np.einsum('isk,stk,jtk,k->ij', Om, op, Om, wt)
o, n0 = 1 + 0*ct, 0*ct
M = ang(np.array([[st**2, -ct*st], [-ct*st, -st**2]]))
SIN2 = ang(np.array([[st**2, n0], [n0, st**2]]))
LZSZ = ang(np.array([[o, n0], [n0, n0]]))          # L_z + sigma_z
assert np.allclose(M[:, 0], [2/3, 2**.5/3, 0], atol=1e-13)
assert np.allclose((M @ M)[:2, :2], SIN2[:2, :2], atol=1e-13)
print(f"M_ss = {M[0,0]:.6f}, M_ds = {M[1,0]:.6f}, <sin^2>_s = {SIN2[0,0]:.6f}")

def inner(Fa, Ga, a, k=0):
    tot, out = a[:, None] + a[None, :], 0.0
    for p in range(4):
        for q in range(4):
            h = (p + q + 3 + k)/2
            out = out + (Fa[:, :, p] @ Ga[:, :, q].T)*0.5*gamma(h)/tot**h
    return out

def build(Z, es, ed):
    """Matrices from chi, sigma.p chi, sigma.A chi (common unitary -i sigma.rhat removed)."""
    a = np.array(list(es) + list(ed), float); ch = np.array([0]*len(es) + [1]*len(ed))
    chi, P, A = (np.zeros((len(a), 3, 4)) for _ in range(3))
    for i, (e, k) in enumerate(zip(a, ch)):
        chi[i, k, 2*k] = 1; P[i, k, 2*k + 1] = -2*e; A[i, :, 2*k + 1] = -0.5*M[:, k]
        if k: P[i, k, 1] = 5
    nr = np.diag(inner(chi, chi, a))[:, None, None]**-.5
    chi, P, A = chi*nr, P*nr, A*nr
    X, WX = inner(A, P, a)/2, -Z*inner(A, P, a, -1)
    return dict(a=a, ch=ch, chi=chi, S=inner(chi, chi, a), V=-Z*inner(chi, chi, a, -1), X=X,
                T=[inner(P, P, a)/2, X + X.T, inner(A, A, a)/2],
                W=[-Z*inner(P, P, a, -1), WX + WX.T, -Z*inner(A, A, a, -1)])

def dirac(m, c, scheme):
    O = 0*m['S']; T, W = m['T'], m['W']
    H = [np.block([[m['V'] if k == 0 else O, T[k]], [T[k], W[k]/(4*c*c) - T[k]]]) for k in range(3)]
    S = [np.block([[m['S'] if k == 0 else O, O], [O, T[k]/(2*c*c)]]) for k in range(3)]
    if scheme == 'RKB':
        H[1] = np.block([[O, m['X']], [m['X'].T, O]]); H[2] = S[1] = S[2] = 0*H[0]
    d = np.diag(S[0])**-.5; D = np.outer(d, d)
    return [h*D for h in H], [s*D for s in S]

def second_order(m, c, scheme):
    """Returns E0, E1 and the (dia, positive, negative) parts of E2."""
    H, S = dirac(m, c, scheme); n = len(m['a'])
    E, C = eigh(H[0], S[0]); C0, E0 = C[:, n], E[n]
    v = C.T @ (H[1] - E0*S[1]) @ C0; E1 = v[n]
    den = E - E0; den[n] = np.inf; t = -v**2/den
    return E0, E1, np.array([C0 @ (H[2] - E0*S[2] - E1*S[1]) @ C0, t[n:].sum(), t[:n].sum()])

# ---- matrices against closed forms; nonrelativistic limit (Z=1)
ex = 0.02*3.0**np.arange(8); m = build(1, ex, ex[:4]); a, ch = m['a'], m['ch']
same = (ch[:, None] == ch[None, :])
assert np.allclose(m['T'][0], (3 + 4*ch)[:, None]*np.outer(a, a)/(a[:, None] + a)*m['S'], atol=1e-10)
assert np.allclose(m['T'][1], 0.5*np.diag(LZSZ)[ch][:, None]*same*m['S'], atol=1e-10)
rad = m['chi'].sum(1, keepdims=True)
assert np.allclose(m['T'][2], SIN2[np.ix_(ch, ch)]*inner(rad, rad, a, 2)/8, atol=1e-10)
T2k = m['X'] @ solve(m['T'][0], m['X'].T)
assert np.linalg.eigvalsh(m['T'][2] - T2k).min() > -1e-9
g0 = eigh(m['T'][0] + m['V'], m['S'])[1][:, 0]; cbig = 3000.0
rmb, rkb = second_order(m, cbig, 'RMB')[2], second_order(m, cbig, 'RKB')[2]
assert abs(rmb[0]/(g0 @ m['T'][2] @ g0) - 1) < 1e-5 and abs(rkb[2]/(g0 @ T2k @ g0) - 1) < 1e-5
print(f"Z=1, c=3000, s: 0.02*3^k k<8, d: k<4; exact NR E2 = 0.25 au")
print(f"  <A^2>/2B^2 = {g0 @ m['T'][2] @ g0:.6f} au, RMB dia = {rmb[0]:.6f} au")
print(f"  projected = {g0 @ T2k @ g0:.6f} au, RKB negative sum = {rkb[2]:.6f} au")
ng = [second_order(m, cc, 'RMB')[2][2] for cc in (100.0, 200.0)]
assert abs(ng[0]/ng[1] - 16) < 1
print(f"  RMB negative sum c=100: {ng[0]:.4e}, c=200: {ng[1]:.4e} au, ratio {ng[0]/ng[1]:.3f}")
ratio = lambda mm: second_order(mm, cbig, 'RKB')[2].sum()/second_order(mm, cbig, 'RMB')[2].sum()
f1, f2 = ratio(build(1, ex, [])), ratio(build(1, [0.3], [0.3]))
assert abs(f1 - 2/3) < 1e-5 and abs(f2 - 19/21) < 1e-5
print(f"  RKB/RMB s only = {f1:.6f}; 1s+1d exponent 0.3 = {f2:.6f} (19/21 = {19/21:.6f})")

# ---- the d function RKB needs, and the diffuse power law
mp.mp.dps = 60
gd = lambda r: r*r*mp.quad(lambda t: t**4*mp.exp(-t*t*r*r), [0, 0.5, 1])
r0 = mp.mpf('1.3')
assert abs(mp.diff(gd, r0) + 3*gd(r0)/r0 - r0*mp.exp(-r0*r0)) < 1e-15
assert abs(gd(mp.mpf(7))*343 - 3*mp.sqrt(mp.pi)/8) < 1e-12
def missing(k, q=mp.mpf(3)/2, N=40):
    I = lambda n, s: mp.gamma(mp.mpf(n + 1)/2)/(2*s**(mp.mpf(n + 1)/2))
    b = [q**(j - k) for j in range(N)]
    G = mp.matrix(N, N); v = mp.matrix(N, 1)
    for i in range(N):
        v[i] = 5*I(4, b[i] + 1) - 2*b[i]*I(6, b[i] + 1)
        for j in range(N):
            s = b[i] + b[j]; G[i, j] = I(4, s)*(25 - 25 + 35*b[i]*b[j]/s**2)
    return float(1 - (v.T*mp.lu_solve(G, v))[0]/I(4, mp.mpf(2)))
m6, m8 = missing(6), missing(8); pw = np.log(m6/m8)/np.log(1.5**2)
assert abs(pw - 2.5) < 0.1
print(f"tail r^3 g -> {float(3*mp.sqrt(mp.pi)/8):.6f} (a=1); 40 d, ratio 1.5")
print(f"  missing: bmin={1.5**-6:.5f}: {m6:.4e}; bmin={1.5**-8:.5f}: {m8:.4e}; power {pw:.3f}")

# ---- lambda^4 law of the d3/2 parts in RMB
c = 1/alpha; dp = []
for Zt in (10, 20):
    e = Zt**2*0.004*2.0**np.arange(20)
    dp.append(Zt**2*(second_order(build(Zt, e, e), c, 'RMB')[2] - second_order(build(Zt, e, []), c, 'RMB')[2])[1:])
pw4 = np.log(dp[1]/dp[0])/np.log(2)
assert np.all(abs(pw4 - 4) < 0.3)
print(f"RMB Z^2*d-part (pos,neg) Z=10: {dp[0][0]:.3e},{dp[0][1]:.3e}; Z=20: {dp[1][0]:.3e},{dp[1][1]:.3e}")
print(f"  powers of Z/c: {pw4[0]:.3f}, {pw4[1]:.3f}")

# ---- worked example Th89+: basis-free reference
Z = 90; lam = Z/c; gm = np.sqrt(1 - lam**2); eta = -lam/(1 + gm)
Nn = (2**(2*gm + 1)/((1 + eta**2)*gamma(2*gm + 1)))**.5
def rhs_ode(xx, Y):
    r = np.exp(xx); P0 = Nn*r**gm*np.exp(-r); Q0 = eta*P0
    return np.array([-2*Y[0] + (lam + r*(1 + gm)/lam)*Y[1] + r*r*P0,
                     2*Y[1] + (-lam + r*(1 - gm)/lam)*Y[0] - r*r*Q0, r*r*(Q0*Y[0] + P0*Y[1])])
xs = np.linspace(np.log(1e-5), np.log(45), 600)
sol = solve_bvp(rhs_ode, lambda A, B: np.array([A[0], B[0], A[2]]), xs, np.zeros((3, 600)),
                tol=1e-8, max_nodes=100000)
assert sol.success
E2d = -(2/9)/(4*lam*Z*Z)*sol.y[2, -1]; E2s = (gm + 1)*(4*gm*gm - 1)/(36*Z*Z); E2 = E2s + E2d
Eh, Bau = pc['Hartree energy in eV'][0], pc['atomic unit of mag. flux density'][0]
a0 = pc['Bohr radius'][0]*1e10
print(f"Th89+: Z={Z}, c={c:.6f}, Z/c={lam:.6f}, (Z/c)^4={lam**4:.4f}, gamma={gm:.6f}")
print(f"Eh = {Eh:.6f} eV, a0 = {a0:.6f} A, B unit = {Bau:.2f} T")
print(f"exact E0 = {c*c*(gm-1):.4f} Eh = {c*c*(gm-1)*Eh:.1f} eV, E1 = {(2*gm+1)/6:.6f} au")
print(f"reference E2: kappa-1 {E2s:.6e}, kappa+2 {E2d:.6e}, total {E2:.6e} au")
print(f"Z^2 E2 = {Z*Z*E2:.6f}; nonrelativistic E2 = {0.25/Z**2:.6e} au")
es = Z*Z*0.004*2.0**np.arange(32); full = build(Z, es, es)
print(f"s exponents Z^2*0.004*2^k, k<32: {es[0]:.2f} to {es[-1]:.3e} bohr^-2")
for sch in ('RMB', 'RKB'):
    E0, E1, pt = second_order(full, c, sch)
    assert abs(E0/(c*c*(gm - 1)) - 1) < 1e-4 and abs(E1/((2*gm + 1)/6) - 1) < 1e-4
    assert abs(pt.sum()/E2 - 1) < 3e-4      # ratio-2 grid and point-nucleus cusp
    print(f"{sch} 32s32d: E0={E0:.4f} Eh, E1={E1:.6f}, E2={pt.sum():.6e} au")
    print(f"  dia {pt[0]:.5e}, pos {pt[1]:.5e}, neg {pt[2]:.5e} au")
assert abs(second_order(build(Z, es, []), c, 'RKB')[2].sum()/E2s - 1) < 3e-4
print("nd (d exps 0.25 Z^2 2^(k-(nd-1)/2)): E2 RMB, E2 RKB [au]; errors [%]")
for nd in (0, 1, 2, 3, 4, 6, 8):
    mm = build(Z, es, Z*Z*0.25*2.0**(np.arange(nd) - (nd - 1)/2))
    u, w = second_order(mm, c, 'RMB')[2].sum(), second_order(mm, c, 'RKB')[2].sum()
    if nd <= 4: assert abs(u - E2) < abs(w - E2)   # asserted only up to four d functions
    print(f"  {nd}: {u:.5e} {w:.5e}  {100*(u/E2-1):+.4f} {100*(w/E2-1):+.4f}")
# finite-field diagonalization against the perturbation formula
e = Z*Z*0.02*3.0**np.arange(10); mm = build(Z, e, e[:5]); b = 8.0
for sch in ('RMB', 'RKB'):
    H, S = dirac(mm, c, sch)
    en = [eigh(H[0] + s*H[1] + s*s*H[2], S[0] + s*S[1] + s*s*S[2], eigvals_only=True)[15] for s in (-b, 0, b)]
    fd, pt = (en[0] + en[2] - 2*en[1])/(2*b*b), second_order(mm, c, sch)[2].sum()
    assert abs(fd/pt - 1) < 1e-4
    print(f"{sch} 10s5d, B=+-8 au: finite field {fd:.6e}, formula {pt:.6e} au")
B10 = 10/Bau; rms = np.sqrt((2*gm + 1)*(2*gm + 2))/(2*Z)
print(f"B = 10 T = {B10:.5e} au: E1 B = {(2*gm+1)/6*B10*Eh:.5e} eV, E2 B^2 = {E2*B10**2*Eh:.5e} eV")
print(f"  s-only RKB limit E2s B^2 = {E2s*B10**2*Eh:.5e} eV ({100*E2s/E2:.2f} % of total)")
print(f"xi = {-2*E2:.6e} au; alpha^2 a0^3 xi = {-2*E2*alpha**2*a0**3:.5e} A^3")
print(f"rms radius = {rms:.6f} bohr = {rms*a0:.6f} A")
print("ALL CHECKS PASSED")
```

It prints:

```
M_ss = 0.666667, M_ds = 0.471405, <sin^2>_s = 0.666667
Z=1, c=3000, s: 0.02*3^k k<8, d: k<4; exact NR E2 = 0.25 au
  <A^2>/2B^2 = 0.250208 au, RMB dia = 0.250208 au
  projected = 0.250014 au, RKB negative sum = 0.250014 au
  RMB negative sum c=100: 4.9274e-10, c=200: 3.0804e-11 au, ratio 15.996
  RKB/RMB s only = 0.666667; 1s+1d exponent 0.3 = 0.904762 (19/21 = 0.904762)
tail r^3 g -> 0.664670 (a=1); 40 d, ratio 1.5
  missing: bmin=0.08779: 2.4351e-04; bmin=0.03902: 3.2112e-05; power 2.498
RMB Z^2*d-part (pos,neg) Z=10: -2.842e-08,2.789e-08; Z=20: -4.277e-07,4.193e-07
  powers of Z/c: 3.911, 3.910
Th89+: Z=90, c=137.035999, Z/c=0.656762, (Z/c)^4=0.1861, gamma=0.754098
Eh = 27.211386 eV, a0 = 0.529177 A, B unit = 235051.76 T
exact E0 = -4617.7575 Eh = -125655.6 eV, E1 = 0.418033 au
reference E2: kappa-1 7.667599e-06, kappa+2 6.632323e-06, total 1.429992e-05 au
Z^2 E2 = 0.115829; nonrelativistic E2 = 3.086420e-05 au
s exponents Z^2*0.004*2^k, k<32: 32.40 to 6.958e+10 bohr^-2
RMB 32s32d: E0=-4617.7547 Eh, E1=0.418033, E2=1.429995e-05 au
  dia 1.51538e-05, pos -1.48826e-06, neg 6.34458e-07 au
RKB 32s32d: E0=-4617.7547 Eh, E1=0.418033, E2=1.429978e-05 au
  dia 0.00000e+00, pos -1.81241e-06, neg 1.61122e-05 au
nd (d exps 0.25 Z^2 2^(k-(nd-1)/2)): E2 RMB, E2 RKB [au]; errors [%]
  0: 1.43001e-05 7.66762e-06  +0.0009 -46.3800
  1: 1.43015e-05 1.15806e-05  +0.0113 -19.0163
  2: 1.43008e-05 1.25893e-05  +0.0061 -11.9622
  3: 1.43009e-05 1.34842e-05  +0.0070 -5.7047
  4: 1.43005e-05 1.39095e-05  +0.0041 -2.7300
  6: 1.43002e-05 1.42306e-05  +0.0020 -0.4847
  8: 1.43001e-05 1.42880e-05  +0.0009 -0.0834
RMB 10s5d, B=+-8 au: finite field 1.436590e-05, formula 1.436591e-05 au
RKB 10s5d, B=+-8 au: finite field 1.435608e-05, formula 1.435610e-05 au
B = 10 T = 4.25438e-05 au: E1 B = 4.83947e-04 eV, E2 B^2 = 7.04299e-13 eV
  s-only RKB limit E2s B^2 = 3.77644e-13 eV (53.62 % of total)
xi = -2.859984e-05 au; alpha^2 a0^3 xi = -2.25682e-10 A^3
rms radius = 0.016480 bohr = 0.008721 A
ALL CHECKS PASSED
```
